# Decay of a shallow surface corrugation by Mullins surface diffusion: verification in Python

```python
"""
Result under test: a shallow corrugation a*cos(q*x) on a rough crystal surface
decays by surface diffusion as exp(-B*q**4*t), with
    B = site_density * D_s * Omega**2 * stiffness / (k_B*T).
Omega: atomic volume; D_s: mass-transfer surface diffusivity per surface site;
stiffness: gamma + d2(gamma)/d(theta)2; gamma: surface energy; theta: tilt angle.
The numerical surface is a polygon driven by its own energy, with matter conserved.
In its scaled units B = 1 (for gamma = 1) and the box length is 2*pi.
Worked example: rough typical values for Ge(001); units nm, s, eV unless named.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

POINTS = 128
SPACING = 2 * np.pi / POINTS
GRID = SPACING * np.arange(POINTS)


def projected_energy(slope, anisotropy):
    """Surface energy per projected length, gamma = 1 + anisotropy*cos(4 theta)."""
    gamma = 1 + anisotropy * np.cos(4 * np.arctan(slope))
    return gamma * np.sqrt(1 + slope**2)


def energy_slope_derivative(slope, anisotropy):
    """Derivative of the projected energy by a complex step."""
    step = 1e-20
    return np.imag(projected_energy(slope + 1j * step, anisotropy)) / step


def height_velocity(height, anisotropy):
    """Polygon energy gradient -> current along segments -> volume balance."""
    slope = (np.roll(height, -1) - height) / SPACING
    force = energy_slope_derivative(slope, anisotropy)
    potential = (np.roll(force, 1) - force) / SPACING
    segment = SPACING * np.sqrt(1 + slope**2)
    current = -(np.roll(potential, -1) - potential) / segment
    return -(current - np.roll(current, 1)) / SPACING


def evolve(initial, times, anisotropy=0.0):
    """Integrate the polygon in time; the flat-surface Jacobian aids the solver."""
    bump = 1e-6
    jacobian = np.array([height_velocity(bump * row, anisotropy) / bump
                         for row in np.eye(POINTS)]).T
    run = solve_ivp(lambda t, h: height_velocity(h, anisotropy),
                    (0, times[-1]), initial, method="Radau", t_eval=times,
                    jac=jacobian, rtol=1e-8, atol=1e-11)
    assert run.success
    return run.y.T


def cosine_amplitude(height, mode):
    return 2 * np.mean(height * np.cos(mode * GRID))


# Three superposed shallow modes: exponential decay and fourth-power law.
times = np.array([0.0, 0.01, 0.02, 0.03])
start = sum(1e-3 / n * np.cos(n * GRID) for n in (1, 2, 3))
history = evolve(start, times)
mode_rates = {}
for n in (1, 2, 3):
    amplitudes = np.array([cosine_amplitude(h, n) for h in history])
    interval_rates = -np.diff(np.log(amplitudes)) / np.diff(times)
    # Grid error of the polygon is about (n*SPACING)**2/6, at most 0.4 percent.
    assert np.allclose(interval_rates, n**4, rtol=6e-3)
    mode_rates[n] = interval_rates.mean()

# Anisotropic surface: the stiffness, not the surface energy, sets the rate.
anisotropy = 0.03
theta = sp.symbols("theta", real=True)
gamma_symbolic = 1 + sp.Float(anisotropy) * sp.cos(4 * theta)
stiffness_symbolic = gamma_symbolic + sp.diff(gamma_symbolic, theta, 2)
gamma_flat = float(gamma_symbolic.subs(theta, 0))
stiffness_flat = float(stiffness_symbolic.subs(theta, 0))
shallow = 1e-3 * np.cos(GRID)
aniso_end = evolve(shallow, np.array([0.0, 1.0]), anisotropy)[-1]
aniso_rate = -np.log(cosine_amplitude(aniso_end, 1) / 1e-3)
assert abs(aniso_rate / stiffness_flat - 1) < 3e-3
assert abs(aniso_rate / gamma_flat - 1) > 0.3
for tilt_slope in (0.0, 0.3, 0.7):
    step = 1e-4
    second = (energy_slope_derivative(tilt_slope + step, anisotropy)
              - energy_slope_derivative(tilt_slope - step, anisotropy)) / (2 * step)
    stiff = float(stiffness_symbolic.subs(theta, np.arctan(tilt_slope)))
    assert abs(second - stiff / (1 + tilt_slope**2)**1.5) < 1e-5

# Inputs of the worked example (rough values for Ge, and round model choices).
temperature = 1100.0            # K
lattice = 0.566                 # nm
gamma_ge = 6.0                  # eV/nm^2, isotropic, so also the stiffness
diffusivity_cm2 = 1e-8          # cm^2/s, surface, order of magnitude only
bulk_diffusivity_cm2 = 1e-13    # cm^2/s, order of magnitude only
vapour_torr = 3e-8              # Torr, order of magnitude only
molar_mass = 72.6               # atomic mass units
wavelength = 1000.0             # nm
amplitude0 = 20.0               # nm
coverage = 0.01                 # adatoms per surface site, model choice
exchange_length = 10.0          # nm, model choice

cm2_to_nm2 = 1e14
thermal = const.k * temperature / const.e
omega = lattice**3 / 8
site_density = 2 / lattice**2
layer = lattice / 4
d_surface = diffusivity_cm2 * cm2_to_nm2
d_bulk = bulk_diffusivity_cm2 * cm2_to_nm2
q = 2 * np.pi / wavelength
mullins_b = site_density * d_surface * omega**2 * gamma_ge / thermal
rate = mullins_b * q**4
decay_time = 1 / rate
amplitude_hour = amplitude0 * np.exp(-rate * 3600)
decay_time_half = 1 / (mullins_b * (2 * q)**4)

# Finite slope: polygon at the example's slope against a shallow polygon.
slope0 = q * amplitude0
steep_end = evolve(slope0 * np.cos(GRID), np.array([0.0, 1.0]))[-1]
shallow_end = evolve(shallow, np.array([0.0, 1.0]))[-1]
steep_log = -np.log(cosine_amplitude(steep_end, 1) / slope0)
shallow_log = -np.log(cosine_amplitude(shallow_end, 1) / 1e-3)
assert abs(shallow_log - 1) < 1e-3
lag_numeric = shallow_log - steep_log
lag_formula = 0.375 * slope0**2 * (1 - np.exp(-2))
# The next order in slope squared is well within the tolerance of 10 percent.
assert abs(lag_numeric / lag_formula - 1) < 0.1
slope_slowing = 0.75 * slope0**2

# Linearized adatom density: project exp(g*cos) on the fundamental.
potential_ratio = gamma_ge * omega * q**2 * amplitude0 / thermal


def projected_density(g):
    return quad(lambda x: np.exp(g * np.cos(x)) * np.cos(x), 0, np.pi,
                epsabs=1e-13)[0] * 2 / np.pi


assert abs((projected_density(0.1) / 0.1 - 1) / (0.1**2 / 8) - 1) < 0.01
linearization_error = potential_ratio**2 / 8

# Adatoms and height as coupled variables: slow eigenvalue gives the decay rate.
adatom_density = coverage * site_density
adatom_diffusivity = d_surface / coverage


def coupled_rate(length):
    exchange = adatom_diffusivity / length**2
    density_per_height = adatom_density * gamma_ge * omega * q**2 / thermal
    matrix = np.array([
        [-adatom_diffusivity * q**2 - exchange, exchange * density_per_height],
        [omega * exchange, -omega * exchange * density_per_height]])
    return np.min(np.abs(np.linalg.eigvals(matrix)))


for length in (exchange_length, 100.0):
    expected = rate / (1 + (q * length)**2)
    assert abs(coupled_rate(length) / expected - 1) < 1e-4
exchange_slowing = 1 - coupled_rate(exchange_length) / rate

# Bulk diffusion: surface gradient of the field below a corrugated surface.
cells = 3000
depth_step = 14 / q / cells
bands = np.ones((3, cells - 1))
bands[1] = -2 - (q * depth_step)**2
source = np.zeros(cells - 1)
source[0] = -1.0
field = solve_banded((1, 1), bands, source)
surface_gradient = (3 - 4 * field[0] + field[1]) / (2 * depth_step)
assert abs(surface_gradient / q - 1) < 1e-3
bulk_rate_numeric = d_bulk * gamma_ge * omega * q**2 * surface_gradient / thermal
bulk_rate = d_bulk * gamma_ge * omega * q**3 / thermal
assert abs(bulk_rate_numeric / bulk_rate - 1) < 1e-3

# Evaporation: one-way vapour flux from the Maxwell velocity distribution.
pressure = vapour_torr * const.torr
mass = molar_mass * const.atomic_mass
kt_joule = const.k * temperature
speed = np.sqrt(kt_joule / mass)
mean_speed_part = quad(lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_maxwell = pressure / kt_joule * speed * mean_speed_part
flux_si = pressure / np.sqrt(2 * np.pi * mass * kt_joule)
assert abs(flux_maxwell / flux_si - 1) < 1e-8
flux = flux_si * 1e-18
vapour_rate = flux * gamma_ge * omega**2 * q**2 / thermal
recession = flux * omega * decay_time


# Roughening: logarithmic growth of height fluctuations from a lattice mode sum.
def mode_sum(size):
    angle = 2 * np.pi * np.arange(size) / size
    spring = 4 - 2 * np.cos(angle)[:, None] - 2 * np.cos(angle)[None, :]
    spring[0, 0] = np.inf
    return np.sum(1 / spring) / size**2


log_growth = (mode_sum(512) - mode_sum(256)) / np.log(2)
assert abs(log_growth * 2 * np.pi - 1) < 1e-3
# Pinning averaged over an area L^2 is marginal when its decay exponent is 2.
exponent_per_thermal = 0.5 * (2 * np.pi / layer)**2 * log_growth / gamma_ge
roughening_numeric = 2 / exponent_per_thermal * const.e / const.k
roughening = 2 * gamma_ge * layer**2 / np.pi * const.e / const.k
assert abs(roughening_numeric / roughening - 1) < 1e-3
stiffness_limit = np.pi * thermal / (2 * layer**2)

# The example must lie inside the range where the derived law is used.
assert roughening < temperature
assert max(slope_slowing, linearization_error, exchange_slowing,
           bulk_rate / rate, vapour_rate / rate) < 0.05

print("TESTS ON THE POLYGON (scaled units, B = 1)")
for n in (1, 2, 3):
    print(f"decay rate of mode {n}: {mode_rates[n]:.4f} (law: {n**4})")
print(f"anisotropic case, surface energy: {gamma_flat:.3f}")
print(f"anisotropic case, stiffness: {stiffness_flat:.3f}")
print(f"anisotropic case, measured rate: {aniso_rate:.4f}")
print("INPUTS (rough Ge values and model choices)")
print(f"temperature: {temperature:.0f} K")
print(f"lattice constant: {lattice:.3f} nm")
print(f"surface energy = stiffness: {gamma_ge:.1f} eV/nm^2")
print(f"surface diffusivity: {diffusivity_cm2:.1e} cm^2/s")
print(f"bulk diffusivity: {bulk_diffusivity_cm2:.1e} cm^2/s")
print(f"vapour pressure: {vapour_torr:.1e} Torr")
print(f"atomic mass: {molar_mass:.1f} u")
print(f"wavelength: {wavelength:.0f} nm")
print(f"initial amplitude: {amplitude0:.0f} nm")
print(f"adatom coverage: {coverage:.2f} per site")
print(f"adatom exchange length: {exchange_length:.0f} nm")
print("INTERMEDIATE VALUES")
print(f"thermal energy: {thermal:.5f} eV")
print(f"atomic volume: {omega:.5f} nm^3")
print(f"surface site density: {site_density:.3f} nm^-2")
print(f"layer height: {layer:.4f} nm")
print(f"wave number: {q:.5e} nm^-1")
print("MAIN RESULTS")
print(f"Mullins coefficient B: {mullins_b:.3e} nm^4/s")
print(f"decay rate: {rate:.3e} s^-1")
print(f"decay time: {decay_time:.0f} s = {decay_time / 60:.1f} min")
print(f"amplitude after one hour: {amplitude_hour:.2f} nm")
print(f"decay time at half the wavelength: {decay_time_half:.0f} s")
print("NEGLECTED EFFECTS")
print(f"initial maximum slope: {slope0:.4f}")
print(f"initial slowing by finite slope: {100 * slope_slowing:.2f} %")
print(f"lag in ln(amplitude) after one decay time, polygon: {lag_numeric:.5f}")
print(f"lag in ln(amplitude) after one decay time, formula: {lag_formula:.5f}")
print(f"largest chemical potential / thermal energy: {potential_ratio:.2e}")
print(f"relative error of linearized adatom density: {linearization_error:.1e}")
print(f"slowing by finite adatom exchange: {100 * exchange_slowing:.2f} %")
print(f"bulk diffusion rate / surface rate: {100 * bulk_rate / rate:.2f} %")
print(f"evaporation rate / surface rate: {100 * vapour_rate / rate:.4f} %")
print(f"uniform recession in one decay time: {recession:.1f} nm")
print(f"roughening temperature if the stiffness there were the same: {roughening:.0f} K")
print(f"stiffness at which the surface would facet: {stiffness_limit:.2f} eV/nm^2")
print("finished without a failed check")
```

Running it gives:

```
TESTS ON THE POLYGON (scaled units, B = 1)
decay rate of mode 1: 0.9996 (law: 1)
decay rate of mode 2: 15.9743 (law: 16)
decay rate of mode 3: 80.7075 (law: 81)
anisotropic case, surface energy: 1.030
anisotropic case, stiffness: 0.550
anisotropic case, measured rate: 0.5498
INPUTS (rough Ge values and model choices)
temperature: 1100 K
lattice constant: 0.566 nm
surface energy = stiffness: 6.0 eV/nm^2
surface diffusivity: 1.0e-08 cm^2/s
bulk diffusivity: 1.0e-13 cm^2/s
vapour pressure: 3.0e-08 Torr
atomic mass: 72.6 u
wavelength: 1000 nm
initial amplitude: 20 nm
adatom coverage: 0.01 per site
adatom exchange length: 10 nm
INTERMEDIATE VALUES
thermal energy: 0.09479 eV
atomic volume: 0.02267 nm^3
surface site density: 6.243 nm^-2
layer height: 0.1415 nm
wave number: 6.28319e-03 nm^-1
MAIN RESULTS
Mullins coefficient B: 2.030e+05 nm^4/s
decay rate: 3.164e-04 s^-1
decay time: 3161 s = 52.7 min
amplitude after one hour: 6.40 nm
decay time at half the wavelength: 198 s
NEGLECTED EFFECTS
initial maximum slope: 0.1257
initial slowing by finite slope: 1.18 %
lag in ln(amplitude) after one decay time, polygon: 0.00511
lag in ln(amplitude) after one decay time, formula: 0.00512
largest chemical potential / thermal energy: 1.13e-03
relative error of linearized adatom density: 1.6e-07
slowing by finite adatom exchange: 0.39 %
bulk diffusion rate / surface rate: 1.12 %
evaporation rate / surface rate: 0.0151 %
uniform recession in one decay time: 2.7 nm
roughening temperature if the stiffness there were the same: 888 K
stiffness at which the surface would facet: 7.44 eV/nm^2
finished without a failed check
```
